# Maximum Efficiency of a Black Solar Absorber Feeding a Carnot Engine

## What the temperature choice decides

At full concentration, a solar-thermal or solar thermophotovoltaic design that maximizes the Carnot factor alone drives its absorber towards the temperature of the Sun. There the absorber sends back as much radiation as it receives, and no heat is left for the engine. A design that minimizes re-emission alone drives the absorber towards ambient temperature, where the heat is plentiful but yields no work. With a 6000 K Sun and full concentration, an absorber at 4000 K is limited to 74.2 percent and one at 1000 K to 69.9 percent. The best compromise, near 2544 K, gives 85.4 percent.

## Model and conventions

A flat absorber of unit area has a black front face at uniform temperature $T$. The Sun is a black body at $T_S=6000$ K and the surroundings are at $T_0=300$ K. The absorber loses energy through front-face emission and in no other way. Its net heat $q$ goes to a reversible engine that rejects heat at $T_0$. Everything is steady, and the optics are lossless, with refractive index 1 at the absorber.

The efficiency $\eta$ is work divided by **incident** solar energy, so radiation returned towards the Sun counts as lost. If it were credited, the denominator would be $q$ and the efficiency would be $1-T_0/T$. That tends to 95 percent as $T\to T_S$, but the power then tends to zero. The two figures answer different questions.

## Incident and emitted flux

The density of photon states per unit volume and energy, both polarizations included, is $8\pi E^2/(h^3c^3)$. Multiplying by the thermal occupation and by $c/4\pi$ gives the photon flux per unit solid angle across a surface normal to the ray. For a tilted ray there is a further factor $\cos\theta$. A source filling a cone of half-angle $\theta_m$ therefore contributes the angular factor

$$\int_0^{\theta_m}2\pi\sin\theta\cos\theta\,d\theta=\pi\sin^2\theta_m .$$

For a full hemisphere this is $\pi$, and the photon flux per unit energy is

$$\Phi(E,T)=\frac{2\pi}{h^3c^2}\,\frac{E^2}{e^{E/kT}-1}.$$

The energy flux follows with $x=E/kT$:

$$\int_0^\infty E\,\Phi\,dE=\frac{2\pi (kT)^4}{h^3c^2}\int_0^\infty\frac{x^3dx}{e^x-1}
=\frac{2\pi^5k^4}{15h^3c^2}T^4=\sigma T^4,$$

because the last integral equals $\pi^4/15$.

Lossless optics preserve the radiance of a ray in a given medium. A concentrator cannot make the Sun brighter; it makes the Sun fill more of the absorber's view. The unconcentrated Sun, of half-angle $\theta_S$, delivers $\sigma T_S^4\sin^2\theta_S$. The limit is a full hemisphere, so

$$C_{\max}=\frac{1}{\sin^2\theta_S}.$$

The rough value $\theta_S=4.65$ mrad gives $C_{\max}\approx46\,200$. At full concentration the incident flux is $\sigma T_S^4$, and the absorber receives nothing from the surroundings, since the Sun occupies its whole view. Hence

$$q=\sigma\,(T_S^4-T^4).$$

## Work from the heat

Let the engine reject heat $q_0$ at $T_0$. Energy conservation gives $w=q-q_0$. A reversible engine produces no entropy, so $q/T=q_0/T_0$. Eliminating $q_0$,

$$w=q\left(1-\frac{T_0}{T}\right).$$

Division by the incident flux $\sigma T_S^4$ gives

$$\eta(T)=\left(1-\frac{T^4}{T_S^4}\right)\left(1-\frac{T_0}{T}\right).$$

The first factor falls with $T$ and the second rises.

## The optimum

Multiplying out,

$$\eta=1-\frac{T^4}{T_S^4}-\frac{T_0}{T}+\frac{T_0T^3}{T_S^4},
\qquad
\frac{d\eta}{dT}=-\frac{4T^3}{T_S^4}+\frac{T_0}{T^2}+\frac{3T_0T^2}{T_S^4}.$$

Setting the derivative to zero and multiplying by $-T^2T_S^4$ gives

$$4T^5-3T_0T^4-T_0T_S^4=0 .$$

Written as $T^4(4T-3T_0)=T_0T_S^4$, the equation has a left side that is not positive for $0<T\le 3T_0/4$ and rises steadily from zero above that. There is one positive root. Since $\eta$ vanishes at $T_0$ and at $T_S$ and is positive between them, the root lies there and is the maximum. For implementation, bisection on $[T_0,T_S]$ is safe: the quintic is negative at $T_0$, positive at $T_S$, and has no second root to find.

With $t=T/T_S$ and $\tau=T_0/T_S$, the condition reads $4t^5=\tau(1+3t^4)$. Then

$$1-\frac{\tau}{t}=1-\frac{4t^4}{1+3t^4}=\frac{1-t^4}{1+3t^4},
\qquad
\eta_{\max}=\frac{(1-t^4)^2}{1+3t^4}.$$

This last expression holds at the optimum, not at an arbitrary $t$.

### Cold surroundings

For small $\tau$ the term $3\tau t^4$ is a correction. Dropping it gives $t_0=(\tau/4)^{1/5}$. Put $t=t_0+\delta$ and keep first-order terms: $20t_0^4\delta-3\tau t_0^4=0$, so $\delta=3\tau/20$ and

$$T\approx T_S\left(\frac{T_0}{4T_S}\right)^{1/5}+\frac{3T_0}{20}.$$

Here the two terms are 2497.7 K and 45 K. Their sum, 2542.7 K, is 1.6 K below the root at 2544.3 K. To leading order the closed maximum becomes

$$\eta_{\max}\approx1-5t_0^4=1-5\left(\frac{\tau}{4}\right)^{4/5}.$$

Of the five parts of loss, one is re-emission, $t_0^4$, and four are heat rejected by the engine, since $\tau/t_0=4t_0^4$.

### Source barely warmer than ambient

Let $\tau=1-\varepsilon$ with $\varepsilon\ll1$, and $t=1-a\varepsilon$. Then $1-t^4\approx4a\varepsilon$ and $1-\tau/t\approx(1-a)\varepsilon$, so $\eta\approx4a(1-a)\varepsilon^2$. The best choice is $a=1/2$, midway between source and ambient, with $\eta_{\max}\approx\varepsilon^2$. The Carnot factor between source and ambient is $\varepsilon$, so the radiative link costs a further factor $\varepsilon$ in this limit.

## Worked example: one square centimetre

At the optimum $t^4=0.03234$, so the two factors are

$$1-t^4=0.9677,\qquad 1-\frac{300}{2544.3}=0.8821,
\qquad \eta_{\max}=0.9677\times0.8821=0.8536 .$$

The incident flux is 7348.8 W/cm² and the emitted flux 237.6 W/cm². The engine receives $7348.8-237.6=7111.2$ W/cm². It delivers 6272.7 W/cm² of work and rejects 838.5 W/cm². Thus 1 cm² of absorber yields about 6.27 kW in this ideal model.

The maximum is broad. The efficiency is 84.0 percent at 2000 K and 84.4 percent at 3000 K, so a shift of about 500 K either way costs less than 1.5 percentage points. An absorber limited by its material to 1500 K still has a bound of 79.7 percent at full concentration.

## Where the missing work goes

The figure of 85.4 percent belongs to this absorber and engine, not to every possible solar converter. An entropy account shows the difference.

Black-body radiation has energy density $u=bT^4$. At constant volume $ds=du/T=4bT^2dT$, so $s=\tfrac43bT^3$. An isotropic density crosses a surface at the rate $c/4$ times the density, and $\sigma=bc/4$. The hemispherical entropy flux is therefore $\tfrac43\sigma T^3$.

Define the available work of radiation at $T$ as the work obtained if it were converted without entropy production and black radiation at $T_0$ were emitted in its place:

$$A(T)=\sigma(T^4-T_0^4)-\tfrac43\sigma T_0(T^3-T_0^3)
=\sigma\left(T^4-\tfrac43T_0T^3+\tfrac13T_0^4\right).$$

For the sunlight,

$$\frac{A(T_S)}{\sigma T_S^4}=1-\frac43\tau+\frac13\tau^4=93.3\ \text{percent}.$$

The absorber re-emits available work $A(T)$. Absorption also produces entropy at the rate at which entropy leaves, as heat and as emitted light, minus the rate at which it arrives:

$$\dot S=\frac qT+\frac43\sigma T^3-\frac43\sigma T_S^3 .$$

The work destroyed is $T_0\dot S$. As a fraction of the incident energy it is

$$d=\tau\left[\frac{1-t^4}{t}-\frac43(1-t^3)\right].$$

Subtracting both losses from the supply,

$$\frac{A(T_S)-A(T)}{\sigma T_S^4}-d
=(1-t^4)-\frac43\tau(1-t^3)-\frac{\tau(1-t^4)}{t}+\frac43\tau(1-t^3)
=(1-t^4)\left(1-\frac\tau t\right),$$

which is $\eta$. In the example, re-emission carries away 2.7 percent of the incident energy as available work and absorption destroys 5.3 percent. The second loss arises because 6000 K radiation is turned into heat at 2544 K. Improving the engine cannot recover either one.

## When a selective absorber helps

Let the absorptance be $\alpha(E)$ between 0 and 1, independent of angle. By Kirchhoff's law it is also the emittance. At full concentration

$$q=\int_0^\infty\alpha(E)\,E\,[\Phi(E,T_S)-\Phi(E,T)]\,dE .$$

The bracket is positive at every energy when $T<T_S$, because the thermal occupation rises with temperature. Any reduction of $\alpha$ loses net heat. At full concentration, black is therefore the best surface for each $T$. A grey surface multiplies $q$ by $\alpha$ and leaves the optimum temperature unchanged: $\alpha=0.90$ gives $0.90\times85.36=76.8$ percent.

At concentration $C$, let $X=C/C_{\max}$. The Sun fills a fraction $X$ of the projected view and the surroundings fill the rest, so the bracket becomes

$$X\,\Phi(E,T_S)+(1-X)\,\Phi(E,T_0)-\Phi(E,T).$$

For small $E$ each occupation is approximately $kT/E$, and the sign is that of $XT_S+(1-X)T_0-T$. At $C=1000$, $X=0.0216$ and the first two terms sum to about 423 K. A hotter absorber loses net energy at low photon energies, and suppressing absorptance there helps.

For a black surface the full-concentration formulas can be reused. Define

$$T_e^4=XT_S^4+(1-X)T_0^4,\qquad
\eta=\frac{T_e^4-T^4}{XT_S^4}\left(1-\frac{T_0}{T}\right).$$

The prefactor does not depend on $T$, so the optimum solves the same quintic with $T_S$ replaced by $T_e$. At $C=1000$, $T_e\approx2301$ K; the optimum is 1209 K and the efficiency 69.5 percent. At $C=10\,000$ they are 1886 K and 80.3 percent.

Now let the surface absorb nothing below a cutoff energy and everything above it. A scan in steps of 0.02 eV at $C=1000$, with temperature re-optimized at each step, found the best cutoff at 0.52 eV, with 72.1 percent at 1371 K. The cutoff should sit where the bracket changes sign. At 0.52 eV the Sun's occupation times $X$ is 0.0125 and the absorber's occupation is 0.0124, equal within the step of the scan. The same scan at full concentration found no cutoff better than zero.

## Replacing the engine by a photovoltaic cell

In a solar thermophotovoltaic converter the absorber heats an emitter, which illuminates a cell. Suppose they exchange photons of one energy $E$, every absorbed photon yields one electron, and the cell's only recombination is radiative. A cell at $T_0$ and voltage $V$, with $qV<E$ and $q$ here the elementary charge, emits with occupation $1/(e^{(E-qV)/kT_0}-1)$. The net flux vanishes when the two exponents agree:

$$\frac{E}{kT}=\frac{E-qV}{kT_0}
\quad\Rightarrow\quad
qV=E\left(1-\frac{T_0}{T}\right).$$

Each net photon takes energy $E$ from the emitter and delivers work $qV$. The efficiency $qV/E$ approaches the Carnot value as the current approaches zero. For $E=0.74$ eV the limiting voltage is 0.653 V.

Finite power needs bandwidth. With an emission band from 0.74 to 0.79 eV and $T=2544$ K, the radiative limit is 85.0 percent at 0.659 V, against a Carnot factor of 88.2 percent. This assumes that the cell's luminescence escapes only towards the emitter and only within the band, which takes a perfect rear mirror and filter. Emission into an absorbing high-index substrate would lower the figure to roughly 65 percent. One voltage cannot suit the whole band: zero net flux would require 0.653 V at its lower edge and 0.697 V at its upper edge. At 0.659 V, photons below about 0.747 eV flow on balance from the cell back to the emitter.

### Emitter area

The absorber collects 7111 W/cm², while a black surface at the same temperature emits 237.6 W/cm². Far-field transfer in vacuum therefore needs at least

$$\frac{7111.2}{237.6}=\frac{1-t^4}{t^4}\approx29.9$$

times as much emitter area as absorber area. This assumes a uniform temperature and a flat emitter. A narrow band needs more.

## The ideal result beside a device

The material values below are rough ones for a tungsten absorber-emitter and an InGaAs cell. The emitter is held at 2544 K, the band at 0.05 eV and the cell at 300 K; the voltage is re-optimized as each loss is added.

- **Auger recombination.** The current lost is $J_A=qCn^3d$, with $C=10^{-28}$ cm⁶/s in this formula, thickness $d=2$ µm and equal electron and hole densities $n\propto e^{qV/2kT_0}$. This describes a lightly doped layer; heavy acceptor doping would raise the Auger loss at the same voltage. The efficiency falls from 85.0 to 72.7 percent and the best junction voltage to 0.572 V. Since $J_A\propto e^{3qV/2kT_0}$, holding the cell near its radiative optimum would be ruinous: this formula gives about 0.5 A/cm² at 0.576 V but about 64 A/cm² at 0.659 V. At the higher voltage the electrons are degenerate, and Fermi-Dirac statistics lower the figure to about 36 A/cm² for parabolic bands, or about 45 A/cm² with a conduction-band nonparabolicity of 1.2 eV⁻¹. That is still far above the net radiative current of 5.6 A/cm² available there.
- **Series resistance.** Adding 5 mΩ cm² lowers the efficiency to about 64 percent.
- **Off-band emission.** An effective emissivity of 0.01 outside the band leaks 2.26 W/cm², counted as wholly lost. The efficiency falls to 52.9 percent.

In the last case the current is 13.72 A/cm² and the junction voltage 0.576 V. The resistive drop is $13.72\times0.005=0.069$ V, leaving 0.507 V at the terminals. The output is $13.72\times0.507=6.96$ W/cm² for 13.15 W/cm² of heat, or 52.9 percent. Multiplication by the absorber factor gives $0.529\times0.9677=51.2$ percent of the incident sunlight. The emitter area needed is $7111/13.15\approx541$ times the absorber area.

Several of these settings are demanding. A concentration of 46 200 is the theoretical limit, and 2544 K is a severe temperature for a structured tungsten surface, though below the melting point. An off-band emissivity of 0.01 is also optimistic for hot tungsten; it has to be read as a net value after most off-band photons have been returned to the emitter. A mirror behind the cell can return those below the gap. About half of the off-band power lies above 0.79 eV, where the cell absorbs, and returning that half takes a filter in front of the cell. Any of it that the cell absorbs adds current, which this estimate leaves out; if every leaked photon above 0.79 eV gave an electron, the 52.9 percent would become about 56 percent. If the net value were 0.10, the leak would be 22.6 W/cm², again counted as wholly lost. At the same voltage and current the cell efficiency would be $6.96/(13.15-2.26+22.6)$, or about 21 percent. Collecting the leaked photons above 0.79 eV would raise the current to about 23 A/cm² and the efficiency to about 33 percent, so the two figures bracket the case. The result thus depends strongly on spectral control.

Heat conduction is a second practical limit. Through 1 mm of tungsten with conductivity 1.0 W/(cm K), the ideal heat flux would require a drop of $7111\times0.1/1.0=711$ K. The back face, not the front, then sets the Carnot factor. Re-optimizing gives 2874 K in front, 2178 K behind and 81.7 percent with a Carnot engine. This treats the flow as one-dimensional and omits the spreading of heat over the much larger emitter.

Smaller changes come from the stated temperatures. A 5772 K Sun gives 84.9 percent and a 330 K heat sink gives 84.2 percent, each with the other temperature unchanged. In the cell, the electron density is 0.26 of the conduction-band effective density, and degeneracy shifts the Fermi level by 2.4 meV, about a tenth of $kT_0$. At fixed voltage this lowers the Auger current by about 13 percent; for parabolic bands, including it would raise the cell efficiency by about a quarter of a percentage point. The nonparabolicity of the InGaAs conduction band, about 1.2 eV⁻¹, acts the other way and roughly cancels this. Defect recombination, incomplete absorption, imperfect view factors and convection are not included, so 51 percent is an estimate for the listed losses at 2544 K, not a prediction for a device. An Auger coefficient between $3\times10^{-29}$ and $7\times10^{-28}$ cm⁶/s moves it between 53 and 48 percent. Nor is 2544 K the best temperature for this cell: it is the optimum for a Carnot engine, and the same losses give about 54.5 percent near 2000 K, at the price of a larger emitter. The numerical output below gives the remaining digits.

## Computed values

```
Sun, ambient temperature: 6000, 300 K
Solar half-angle (rough): 4.65 mrad
Maximum concentration: 46248
Unconcentrated flux of this Sun: 0.1589 W/cm2
Optimum absorber temperature: 2544.3 K
Reduced temperature t: 0.42406; t^4: 0.03234
Leading, next estimate of optimum: 2497.7, 2542.7 K
Absorber factor: 96.77 %
Carnot factor: 88.21 %
Maximum efficiency: 85.36 %
Efficiency at 1000 K: 69.95 %
Efficiency at 1500 K: 79.69 %
Efficiency at 2000 K: 83.95 %
Efficiency at 2500 K: 85.35 %
Efficiency at 3000 K: 84.38 %
Efficiency at 4000 K: 74.23 %
Incident flux: 7348.8 W/cm2
Emitted flux: 237.6 W/cm2
Heat to engine: 7111.2 W/cm2
Work: 6272.7 W/cm2
Rejected heat: 838.5 W/cm2
Available work in sunlight: 93.33 %
Available work re-emitted: 2.73 %
Available work destroyed: 5.25 %
C=1000 black: 69.47 % at 1209 K
C=10000 black: 80.30 % at 1886 K
C=1000 best cutoff: 0.52 eV
C=1000 with cutoff: 72.09 % at 1371 K
Efficiency, 5772 K Sun: 84.91 %
Efficiency, 330 K sink: 84.23 %
Efficiency, grey absorptance 0.90: 76.82 %
Tungsten (rough): 1.0 W/(cm K), 1.0 mm thick
Drop at ideal heat flux: 711 K
Re-optimized front, back: 2874, 2178 K
Efficiency with conduction drop: 81.69 %
Cell gap, emission band width: 0.74, 0.05 eV
Narrow-band open-circuit voltage: 0.6528 V
Narrow-band efficiency near it: 88.20 %
Auger coeff., cell thickness: 1e-28 cm6/s, 2 um
Series resistance: 5 mohm cm2
Off-band emissivity: 0.01; leak: 2.26 W/cm2
Electron, hole mass: 0.041, 0.47 m_e
Cell radiative limit: 84.98 %, junction 0.659 V
Cell + Auger: 72.66 %, junction 0.572 V
Cell + resistance: 63.95 %, junction 0.577 V
Cell + off-band leak: 52.93 %, junction 0.576 V
Last case current, terminal: 13.72 A/cm2, 0.507 V
Last case heat drawn: 13.15 W/cm2
Last case absorber x cell: 51.22 %
Emitter/absorber area, black: 29.9
Emitter/absorber area, last case: 541
Carrier density: 5.45e+16 cm-3; over N_c: 0.26
Degeneracy shift of Fermi level: 2.4 meV
```
